# Image energies and 1/L extrapolation for charged defects in a polarizable sheet: a program that tests the result

```python
# Result under test: for a charge e in a polarizable sheet (screening length r0),
# repeated on a square lattice of side L with a neutralizing in-sheet background,
# the image energy E(L) = periodic energy - isolated energy is
#   E = ke/(4 r0) * Int_0^inf du w(L sqrt(u/pi)/(2 r0)) * phi(u),
#   w(x) = exp(x^2) erfc(x),  phi(u) = theta(u)^2 - 1 - 1/u,
#   theta(u) = sum over integers n of exp(-pi n^2 u),  ke = e^2/(4 pi eps0).
# E is negative, and every straight-line extrapolation in 1/L falls below the
# isolated limit E = 0. Lengths are in angstrom, energies in eV.
import numpy as np
import mpmath as mp
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfcx, struve, yv

ke = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
R0 = 40.0
nodes, weights = np.polynomial.legendre.leggauss(400)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights


def phi_large(u):
    """theta(u)^2 - 1 - 1/u for u >= 1."""
    t = 2 * sum(np.exp(-np.pi * n * n * u) for n in range(1, 5))
    return t * (2 + t) - 1 / u


def lattice_integral(kernel, L, r0):
    """Integral over u, folded onto u >= 1 with phi(1/u) = u phi(u), u = 1/node^2."""
    c = L / (2 * r0 * np.sqrt(np.pi))
    both = kernel(c / nodes) + nodes**2 * kernel(c * nodes)
    return ke / (4 * r0) * np.sum(weights * 2 / nodes**3 * phi_large(1 / nodes**2) * both)


def tangent_kernel(x):
    """Derivative of x w(x), with its asymptotic form where cancellation is severe."""
    y = np.minimum(x, 50.0)
    z = np.maximum(x, 50.0)
    near = erfcx(y) * (1 + 2 * y * y) - 2 * y / np.sqrt(np.pi)
    far = (z**-3 - 3 * z**-5 + 11.25 * z**-7) / np.sqrt(np.pi)
    return np.where(x < 50, near, far)


def image_energy(L, r0=R0):
    return lattice_integral(erfcx, L, r0)


def tangent_intercept(L, r0=R0):
    return lattice_integral(tangent_kernel, L, r0)


def sheet(k, r0=R0):
    return 1 / (1 + r0 * k)


def direct_energy(L, screen, s, screen_isolated=None):
    """Definition: reciprocal sum minus integral for a Gaussian charge of width s."""
    isolated = screen_isolated or screen
    M = int(np.ceil(6.5 / s * L / (2 * np.pi)))
    m, n = np.meshgrid(np.arange(1, M + 1), np.arange(0, M + 1))
    G = 2 * np.pi / L * np.hypot(m, n)
    periodic = 4 * 2 * np.pi / L**2 * np.sum(screen(G) * np.exp(-(s * G)**2) / G)

    def integrand(y):
        k = np.expm1(y) / R0
        return isolated(k) * np.exp(-(s * k)**2) * np.exp(y) / R0
    single = quad(integrand, 0, np.log1p(6.5 * R0 / s), epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    return 0.5 * ke * (periodic - single)


def real_space_energy(L):
    """Images minus background over growing square blocks, extrapolated in block size."""
    pref = np.pi * ke / (2 * R0)
    half, values = [], []
    for N in (40, 80, 120):
        m, n = np.meshgrid(np.arange(1, N + 1), np.arange(0, N + 1))
        x = L * np.hypot(m, n) / R0
        images = 4 * pref * np.sum(struve(0, x) - yv(0, x))
        A = (N + 0.5) * L
        X = A / R0 / np.cos(nodes * np.pi / 4)
        radial = X * (struve(1, X) - yv(1, X)) - 2 / np.pi
        background = 8 * pref * R0**2 * np.pi / 4 * np.sum(weights * radial)
        half.append((N + 0.5) / 40)
        values.append(0.5 * (images - background / L**2))
    h = np.array(half)
    return np.linalg.solve(np.column_stack([h**0, 1 / h, 1 / h**3]), values)[0]


def lattice_sum(s):
    """Sum of |m|^-s over the nonzero square lattice, analytically continued."""
    h = mp.mpf(s) / 2
    beta = mp.power(4, -h) * (mp.zeta(h, mp.mpf(1) / 4) - mp.zeta(h, mp.mpf(3) / 4))
    return float(4 * mp.zeta(h) * beta)


log_constant = float(mp.euler - mp.log(2) - mp.log(mp.gamma(0.25)**2 / (2 * mp.sqrt(mp.pi))))


def small_cell_series(L, terms=60):
    x = L / (2 * np.pi * R0)
    tail = sum((-x)**n * lattice_sum(n + 2) for n in range(1, terms)) / (2 * np.pi)
    return ke / (2 * R0) * (np.log(L / R0) + log_constant + tail)


S1, S3, S5 = (lattice_sum(s) for s in (1, 3, 5))


def large_cell_series(L):
    return ke * (S1 / (2 * L) + np.pi * R0 / L**2 - S3 * R0**2 / (2 * L**3))


def line_fit(cells, energies, powers=(0, 1)):
    x = 1 / np.asarray(cells, float)
    design = np.column_stack([x**p for p in powers])
    coef = np.linalg.lstsq(design, np.asarray(energies), rcond=None)[0]
    return coef, np.max(np.abs(design @ coef - energies))


# Heat-kernel representation of the screened interaction
for q in (0.2, 1.0, 5.0):
    heat = quad(lambda y: 2 * y * np.exp(-(q * y)**2) * erfcx(y), 0, 7 / q, epsabs=1e-12)[0]
    assert abs(heat - 1 / (q * (1 + q))) < 1e-8
# Sign and inversion symmetry of phi, with theta summed explicitly
for u in np.geomspace(0.02, 50, 60):
    def phi_explicit(v):
        return np.sum(np.exp(-np.pi * np.arange(-40, 41)**2 * v))**2 - 1 - 1 / v
    assert phi_explicit(u) < 0
    assert abs(phi_explicit(1 / u) - u * phi_explicit(u)) < 1e-9
# Identity that fixes the sign of the tangent intercept
xs = sp.symbols('x', positive=True)
ws = sp.exp(xs**2) * sp.erfc(xs)
assert sp.simplify(sp.expand(sp.diff(xs * ws, xs) - sp.diff(ws, xs, 2) / 2)) == 0
# Image energy against the definition, in reciprocal and in real space
gap_reciprocal = gap_real = 0.0
for L in (15.0, 60.0, 200.0):
    wide, narrow = (direct_energy(L, sheet, L / f) for f in (60, 120))
    gap_reciprocal = max(gap_reciprocal, abs((4 * narrow - wide) / 3 - image_energy(L)))
for L in (15.0, 100.0):
    gap_real = max(gap_real, abs(real_space_energy(L) - image_energy(L)))
assert gap_reciprocal < 1e-6
assert gap_real < 1e-5      # remaining block-size extrapolation error
# Limiting series; the large-cell remainder must equal the next term
for L in (15.0, 40.0, 100.0):
    assert abs(small_cell_series(L) - image_energy(L)) < 1e-8
remainder = image_energy(2000.0) - large_cell_series(2000.0)
assert abs(remainder / (4.5 * ke * S5 * R0**4 / 2000.0**5) - 1) < 0.03
# Tangent intercept: derivative, sign, monotonic rise, mean-value property
for L in (15.0, 80.0, 400.0):
    h = 1e-3 * L
    slope = ((L + h) * image_energy(L + h) - (L - h) * image_energy(L - h)) / (2 * h)
    assert abs(slope - tangent_intercept(L)) < 1e-6
scan = np.geomspace(5, 3000, 80)
scan_E = np.array([image_energy(L) for L in scan])
scan_I = np.array([tangent_intercept(L) for L in scan])
assert np.all(scan_E < 0) and np.all(np.diff(scan_E) > 0)
assert np.all(scan_I < 0) and np.all(np.diff(scan_I) > 0)
pair = (30 * image_energy(30.0) - 15 * image_energy(15.0)) / 15
assert abs(pair - quad(tangent_intercept, 15, 30)[0] / 15) < 1e-8

# Extrapolations
small, large = np.array([15., 20., 25., 30.]), np.array([200., 300., 400.])
E_small = np.array([image_energy(L) for L in small])
E_large = np.array([image_energy(L) for L in large])
fit_small, res_small = line_fit(small, E_small)
fit_large, res_large = line_fit(large, E_large)
fit_cubic, res_cubic = line_fit(small, E_small, (0, 1, 3))
top = bottom = 0.0
for i in range(4):
    for j in range(i):
        weight = (1 / small[i] - 1 / small[j])**2
        top += weight * (small[i] * E_small[i] - small[j] * E_small[j]) / (small[i] - small[j])
        bottom += weight
assert abs(top / bottom - fit_small[0]) < 1e-9
assert fit_small[0] < -0.15 and fit_small[0] < fit_large[0] < 0
# Control: an almost unpolarizable sheet extrapolates correctly from the same cells
control = line_fit(small, [image_energy(L, 0.01) for L in small])[0]
assert abs(control[0]) < 0.003 and abs(control[1] / (ke * S1 / 2) - 1) < 0.01
L_10meV = brentq(lambda L: tangent_intercept(L) + 0.010, 100, 1000)

# Neglected effects: slab thickness, charge width, r0, vertical copies, overlap
d, width, height = 6.0, 1.0, 20.0
eps = R0 / d + np.sqrt((R0 / d)**2 + 1)
rho = (eps - 1) / (eps + 1)


def slab(k):
    f = rho * np.exp(-k * d)
    return (1 + f) / (1 - f) / eps


def stack(k):
    S = 1 / np.tanh(k * height / 2)
    return S / (1 + R0 * k * S)


for k in (0.02, 0.3):       # slab response from matching at the faces
    C, S = np.cosh(k * d / 2), np.sinh(k * d / 2)
    A = np.linalg.solve([[0, eps * k], [eps * S + C, eps * C + S]], [-0.5, 0])[0]
    assert abs(2 * k * A - slab(k)) < 1e-10
idx = np.arange(301)        # stacked sheets from a finite coupled stack
for k in (0.03, 0.3):
    coupling = np.exp(-k * height * np.abs(idx[:, None] - idx[None, :]))
    response = np.linalg.solve(np.eye(301) + R0 * k * coupling, coupling.sum(axis=1))
    assert abs(response[150] - stack(k)) < 1e-8
E_width = direct_energy(15.0, sheet, width)
E_slab = np.array([direct_energy(L, slab, width) for L in small])
fit_slab = line_fit(small, E_slab)[0]
assert fit_slab[0] < -0.1
shift_stack = [direct_energy(L, stack, width, sheet) - direct_energy(L, sheet, width)
               for L in (15.0, 400.0)]
depth, mass = 0.5, 0.5
decay = np.sqrt(2 * mass * const.m_e * depth * const.e) / const.hbar * 1e-10
overlap = 4 * depth * np.exp(-decay * 15.0)

print(f"ke = e^2/(4 pi eps0): {ke:.4f} eV angstrom")
print(f"screening length r0: {R0:.1f} angstrom; 2 pi r0: {2*np.pi*R0:.1f} angstrom")
print(f"lattice sums S(1), S(3), S(5): {S1:.5f}, {S3:.5f}, {S5:.5f}")
print(f"constant added to ln(L/r0) in small cells: {log_constant:.5f}")
print(f"energy scale ke/(2 r0): {ke/(2*R0):.4f} eV")
print("L (angstrom) | E (eV) | unscreened E (eV) | tangent intercept (eV)")
for L in (15., 20., 25., 30., 40., 60., 100., 150., 200., 300., 400.):
    print(f"{L:5.0f} | {image_energy(L):.4f} | {ke*S1/(2*L):.4f} | {tangent_intercept(L):.4f}")
print(f"three-term large-cell series at 400 angstrom: {large_cell_series(400.):.4f} eV")
print(f"fit 15-30 angstrom, intercept: {fit_small[0]:.4f} eV")
print(f"fit 15-30 angstrom, slope: {fit_small[1]:.3f} eV angstrom")
print(f"fit 15-30 angstrom, largest residual: {res_small:.4f} eV")
print(f"true asymptotic slope ke S(1)/2: {ke*S1/2:.3f} eV angstrom")
print(f"true slope / small-cell slope: {ke*S1/2/fit_small[1]:.2f}")
print(f"fit 15-30 with added 1/L^3, intercept: {fit_cubic[0]:.4f} eV")
print(f"fit 15-30 with added 1/L^3, largest residual: {res_cubic:.5f} eV")
print(f"fit 200-400 angstrom, intercept: {fit_large[0]:.4f} eV")
print(f"fit 200-400 angstrom, slope: {fit_large[1]:.3f} eV angstrom")
print(f"fit 200-400 angstrom, largest residual: {res_large:.5f} eV")
print(f"control r0 = 0.01 angstrom, fit 15-30, intercept: {control[0]:.4f} eV")
print(f"cell with tangent intercept -0.010 eV: {L_10meV:.0f} angstrom")
print(f"largest gap to reciprocal-space definition: {gap_reciprocal:.1e} eV")
print(f"largest gap to real-space sum: {gap_real:.1e} eV")
print(f"slab thickness: {d:.1f} angstrom; slab permittivity: {eps:.2f}")
print(f"charge width: {width:.1f} angstrom; vertical period: {height:.1f} angstrom")
print(f"shift at 15 angstrom from charge width: {E_width-image_energy(15.):.4f} eV")
print(f"further shift at 15 angstrom from slab thickness: {E_slab[0]-E_width:.4f} eV")
print(f"slab with wide charge, fit 15-30, intercept: {fit_slab[0]:.4f} eV")
print(f"shift at 15 angstrom from r0 + 10%: {image_energy(15., 1.1*R0)-image_energy(15.):.4f} eV")
print(f"shift from vertical copies, background kept in the sheets, at 15 angstrom: {shift_stack[0]:.5f} eV")
print(f"shift from vertical copies, background kept in the sheets, at 400 angstrom: {shift_stack[1]:.4f} eV")
print(f"assumed defect depth: {depth:.1f} eV; mass: {mass:.1f} electron masses")
print(f"defect-state decay constant: {decay:.3f} per angstrom")
print(f"rough overlap energy scale at 15 angstrom: {overlap:.3f} eV")
print("verified")
```

Running it gives:

```
ke = e^2/(4 pi eps0): 14.3996 eV angstrom
screening length r0: 40.0 angstrom; 2 pi r0: 251.3 angstrom
lattice sums S(1), S(3), S(5): -3.90026, 9.03362, 5.09026
constant added to ln(L/r0) in small cells: -1.42646
energy scale ke/(2 r0): 0.1800 eV
L (angstrom) | E (eV) | unscreened E (eV) | tangent intercept (eV)
   15 | -0.4482 | -1.8721 | -0.2825
   20 | -0.4011 | -1.4041 | -0.2397
   25 | -0.3655 | -1.1232 | -0.2082
   30 | -0.3372 | -0.9360 | -0.1838
   40 | -0.2941 | -0.7020 | -0.1480
   60 | -0.2373 | -0.4680 | -0.1041
  100 | -0.1742 | -0.2808 | -0.0610
  150 | -0.1320 | -0.1872 | -0.0369
  200 | -0.1065 | -0.1404 | -0.0248
  300 | -0.0771 | -0.0936 | -0.0134
  400 | -0.0605 | -0.0702 | -0.0083
three-term large-cell series at 400 angstrom: -0.0605 eV
fit 15-30 angstrom, intercept: -0.2317 eV
fit 15-30 angstrom, slope: -3.289 eV angstrom
fit 15-30 angstrom, largest residual: 0.0049 eV
true asymptotic slope ke S(1)/2: -28.081 eV angstrom
true slope / small-cell slope: 8.54
fit 15-30 with added 1/L^3, intercept: -0.1807 eV
fit 15-30 with added 1/L^3, largest residual: 0.00069 eV
fit 200-400 angstrom, intercept: -0.0152 eV
fit 200-400 angstrom, slope: -18.323 eV angstrom
fit 200-400 angstrom, largest residual: 0.00082 eV
control r0 = 0.01 angstrom, fit 15-30, intercept: -0.0011 eV
cell with tangent intercept -0.010 eV: 358 angstrom
largest gap to reciprocal-space definition: 1.0e-08 eV
largest gap to real-space sum: 2.2e-07 eV
slab thickness: 6.0 angstrom; slab permittivity: 13.41
charge width: 1.0 angstrom; vertical period: 20.0 angstrom
shift at 15 angstrom from charge width: 0.0041 eV
further shift at 15 angstrom from slab thickness: -0.0165 eV
slab with wide charge, fit 15-30, intercept: -0.2256 eV
shift at 15 angstrom from r0 + 10%: 0.0263 eV
shift from vertical copies, background kept in the sheets, at 15 angstrom: 0.00000 eV
shift from vertical copies, background kept in the sheets, at 400 angstrom: 0.1027 eV
assumed defect depth: 0.5 eV; mass: 0.5 electron masses
defect-state decay constant: 0.256 per angstrom
rough overlap energy scale at 15 angstrom: 0.043 eV
verified
```
